\textbf{Student:} A rectangular current pulse goes into a plating electrode. Why is the current that deposits copper not rectangular as well?

\textbf{Lecturer:} Part of the imposed current charges the double layer. Let us fix the conventions first. All currents, charges, resistances and capacitances refer to unit electrode area. Cathodic current is positive, and $\eta=E_{\mathrm{eq}}-E$ is positive when copper is deposited, where $E$ is the electrode potential without the ohmic drop in the solution. The premises are:
\begin{enumerate}
\item The faradaic reaction is $\mathrm{Cu^{2+}+2e^-\rightleftharpoons Cu}$, and the concentrations at the surface stay constant, so $E_{\mathrm{eq}}$ is constant.
\item The double-layer capacitance $C$ is constant, and the electrode is uniform.
\item The overpotential is small enough for the kinetics to be linearised.
\item The source imposes a current $i(t)$ of period $T=t_{\mathrm{on}}+t_{\mathrm{off}}$, with $i_p$, $t_{\mathrm{on}}$ and $t_{\mathrm{off}}$ all positive:
\end{enumerate}
\begin{equation}
i(t)=\begin{cases} i_p, & 0\le t<t_{\mathrm{on}},\\ 0, & t_{\mathrm{on}}\le t<T.\end{cases}
\label{eq:source}
\end{equation}

\textbf{Student:} Electrode kinetics are exponential. What entitles you to a resistor?

\textbf{Lecturer:} Premise 3. Take the Butler--Volmer law with exchange current density $i_0$, gas constant $R_g$, temperature $\theta$, and transfer coefficients that satisfy $\alpha_a+\alpha_c=2$ for this two-electron reaction:
\begin{equation}
i_F=i_0\left[\exp\!\left(\frac{\alpha_cF\eta}{R_g\theta}\right)-\exp\!\left(-\frac{\alpha_aF\eta}{R_g\theta}\right)\right].
\label{eq:bv}
\end{equation}
Expand both exponentials to first order in $\eta$. The two constant terms cancel, and the linear terms add:
\begin{equation}
i_F=\frac{\eta}{R_{ct}},\qquad R_{ct}=\frac{R_g\theta}{2Fi_0}.
\label{eq:rct}
\end{equation}
The individual transfer coefficients have dropped out, because the slope contains their sum.

\textbf{Student:} There is also a solution resistance in series. Does it not change the time constant?

\textbf{Lecturer:} Not here, because the current is imposed. Whatever the series resistance, the same $i(t)$ arrives at the interface, where it divides between charging and reaction. Charge conservation gives
\begin{equation}
i(t)=C\frac{d\eta}{dt}+i_F .
\label{eq:charge}
\end{equation}
Insert $\eta=R_{ct}i_F$ and define $\tau=R_{ct}C$:
\begin{equation}
\tau\frac{di_F}{dt}+i_F=i(t).
\label{eq:ode}
\end{equation}

\textbf{Student:} The source jumps at $t_{\mathrm{on}}$. Must $i_F$ jump too?

\textbf{Lecturer:} No. A jump of $\eta$ would put a finite charge on $C$ in zero time, which a finite current cannot do. So $\eta$ is continuous, and by (\ref{eq:rct}) so is $i_F$. We can therefore solve each interval separately and join the pieces.

Call the faradaic current $a$ at the start of a pulse and $b$ at its end. Multiply (\ref{eq:ode}) by $e^{t/\tau}/\tau$. The left side becomes a total derivative:
\begin{equation}
\frac{d}{dt}\left(e^{t/\tau}i_F\right)=\frac{e^{t/\tau}}{\tau}\,i(t).
\label{eq:factor}
\end{equation}
During the pulse $i=i_p$. Integration from $0$ to $t$ gives $e^{t/\tau}i_F-a=i_p(e^{t/\tau}-1)$, hence
\begin{equation}
i_F(t)=i_p+(a-i_p)e^{-t/\tau},\qquad 0\le t\le t_{\mathrm{on}}.
\label{eq:on}
\end{equation}
During the pause the right side of (\ref{eq:factor}) is zero, so
\begin{equation}
i_F(t)=b\,e^{-(t-t_{\mathrm{on}})/\tau},\qquad t_{\mathrm{on}}\le t\le T.
\label{eq:off}
\end{equation}

\textbf{Student:} The source delivers nothing during the pause. How can copper still be deposited?

\textbf{Lecturer:} Set $i=0$ in (\ref{eq:charge}): then $i_F=-C\,d\eta/dt$. The double layer discharges through the reaction, and its stored charge supplies the electrons.

Now abbreviate $P=e^{-t_{\mathrm{on}}/\tau}$ and $Q=e^{-t_{\mathrm{off}}/\tau}$. Both lie between 0 and 1, and $PQ=e^{-T/\tau}$. Evaluate (\ref{eq:on}) at the end of the pulse and (\ref{eq:off}) at the end of the period, and require that the cycle close:
\begin{equation}
b=i_p(1-P)+Pa,\qquad a=Qb.
\label{eq:match}
\end{equation}
Substituting the second relation into the first gives $b(1-PQ)=i_p(1-P)$. Since $PQ<1$, we may divide:
\begin{equation}
b=i_p\,\frac{1-e^{-t_{\mathrm{on}}/\tau}}{1-e^{-T/\tau}},\qquad
a=b\,e^{-t_{\mathrm{off}}/\tau}.
\label{eq:result}
\end{equation}

\textbf{Student:} You divide by something smaller than one. Could the faradaic current exceed $i_p$? And how do you know that $b$ is the peak?

\textbf{Lecturer:} Subtract both values from $i_p$:
\begin{equation}
i_p-b=i_p\,\frac{P(1-Q)}{1-PQ}>0,\qquad
i_p-a=i_p\,\frac{1-Q}{1-PQ}>0.
\label{eq:order}
\end{equation}
The first inequality keeps $b$ below $i_p$. The second makes the derivative of (\ref{eq:on}), which is $(i_p-a)e^{-t/\tau}/\tau$, positive throughout the pulse. The current rises from $a$ to $b$ and then decays from $b$ to $a$. Hence $b$ is the maximum and $a$ the minimum of the cycle.

\textbf{Student:} You demanded that the cycle close. A real run starts from rest, with $\eta=0$. Why should it ever reach your periodic solution?

\textbf{Lecturer:} Follow the peaks. Let $b_n$ be the faradaic current at the end of pulse $n$. The next pulse starts from $Qb_n$, so (\ref{eq:on}) gives
\begin{equation}
b_{n+1}=i_p(1-P)+PQ\,b_n .
\label{eq:map}
\end{equation}
The periodic peak satisfies $b=i_p(1-P)+PQ\,b$. Subtraction yields $b-b_{n+1}=PQ\,(b-b_n)$: each period multiplies the deviation by $e^{-T/\tau}$. From rest, $b_1=i_p(1-P)=b(1-PQ)$, and therefore
\begin{equation}
b_n=b\left(1-e^{-nT/\tau}\right).
\label{eq:start}
\end{equation}
This tends to $b$ as $n$ grows. The same contraction holds for any other starting value, so the periodic state is unique.

\textbf{Student:} If the peak is lower than $i_p$, have we lost copper?

\textbf{Lecturer:} Average (\ref{eq:ode}) over one period of the periodic state. The derivative contributes $\tau[i_F(T)-i_F(0)]/T=0$, which leaves
\begin{equation}
\frac1T\int_0^T i_F\,dt=\frac{i_p\,t_{\mathrm{on}}}{T}.
\label{eq:mean}
\end{equation}
The faradaic charge per period equals the charge supplied. The capacitance moves part of the deposition into the pause. Integrating (\ref{eq:off}) gives the charge $\tau b(1-Q)=\tau(b-a)$ passed there, so its share of the total is
\begin{equation}
\phi=\frac{\tau(b-a)}{i_p\,t_{\mathrm{on}}}.
\label{eq:share}
\end{equation}

\textbf{Student:} Then the limits should tell me whether the formula is sensible.

\textbf{Lecturer:} Hold the two times fixed. As $\tau\to0$, both exponentials in the expression for $b$ vanish, so $b\to i_p$ and $a\to0$: the faradaic current follows the source. As $\tau\to\infty$, expand the exponentials to first order:
\begin{equation}
b\to i_p\,\frac{t_{\mathrm{on}}/\tau}{T/\tau}=\frac{i_p\,t_{\mathrm{on}}}{T}.
\label{eq:limit}
\end{equation}
Since $Q\to1$, $a$ tends to the same value. The pulses are then smoothed into their mean.

\textbf{Student:} Give me numbers for copper from acid sulfate.

\textbf{Lecturer:} Take a model electrode at 298 K with an assumed exchange current density $i_0$ of 1 mA\,cm$^{-2}$ and an assumed capacitance $C$ of 50 $\mu$F\,cm$^{-2}$. The source gives pulses of 0.1 mA\,cm$^{-2}$ lasting 1 ms, separated by pauses of 2 ms.

Equation (\ref{eq:rct}) gives $R_{ct}$ as 12.8 $\Omega$\,cm$^2$, and so $\tau$ is 0.642 ms. From (\ref{eq:result}), the faradaic current peaks at 0.0797 mA\,cm$^{-2}$ and falls to 0.00354 mA\,cm$^{-2}$ before the next pulse. Its mean is 0.0333 mA\,cm$^{-2}$. By (\ref{eq:share}), 48.9 percent of the copper in this model is deposited while the source is off.

\textbf{Student:} And is the overpotential small enough for your resistor?

\textbf{Lecturer:} Its peak, $R_{ct}b$, is 1.02 mV, which makes $F\eta/(R_g\theta)$ equal to 0.0398. Put this overpotential into the full law (\ref{eq:bv}) with an assumed $\alpha_c$ of 0.5 and $\alpha_a=2-\alpha_c$. The current is 0.0781 mA\,cm$^{-2}$, which is 1.9 percent below the linear value at the same overpotential.

\textbf{Student:} How long must I wait if I start from rest?

\textbf{Lecturer:} By (\ref{eq:start}), the first peak falls short of the periodic one by the fraction $e^{-T/\tau}$, here 0.93 percent. At the second peak the shortfall is the square of that fraction, 0.0087 percent.